# Rigid translation and the acoustic sum rule with ultrasoft pseudopotentials

## The physical situation

Push every atom of a crystal by the same small vector. The electrons follow, the crystal looks as it did before, and the force on each atom is unchanged. The matrix of force constants must reflect this: its elements, summed over all displaced atoms, must vanish. That is the acoustic sum rule.

With ultrasoft pseudopotentials the electronic side is less obvious. The orbitals are orthonormal with respect to an overlap operator $S$ that is tied to the atoms, so moving the atoms changes the Hamiltonian, the orthonormality condition and the augmentation charge together. The natural guess for the first-order orbital is $-\nabla\psi$, the change of a function carried along without distortion. These notes show that it satisfies the first-order equations, and that the sum rule follows.

## The ultrasoft equations

Hartree atomic units are used, and spin is suppressed. Atom $I$ at $\mathbf R_I$ carries projectors $\beta^I_n$, augmentation functions $Q^I_{nm}(\mathbf r)$ with integrals $q^I_{nm}$, and bare coefficients $D^{0,I}_{nm}$. All these functions move rigidly with their atom. Define the density operator

$$K(\mathbf r)=|\mathbf r\rangle\langle\mathbf r|+\sum_{Inm}Q^I_{nm}(\mathbf r)\,|\beta^I_n\rangle\langle\beta^I_m| .$$

The density and the overlap operator are

$$n(\mathbf r)=f\sum_i\langle\psi_i|K(\mathbf r)|\psi_i\rangle,\qquad S=\int K(\mathbf r)\,d\mathbf r=1+\sum_{Inm}q^I_{nm}|\beta^I_n\rangle\langle\beta^I_m| .$$

The sum over $i$ runs over occupied states. They all have the same fixed occupation $f$, and a gap separates them from the empty states. The energy is

$$E=f\sum_i\langle\psi_i|T+V^0_{\rm NL}|\psi_i\rangle+\int V_{\rm ion}n\,d\mathbf r+E_{\rm Hxc}[n]+E_{\rm ion},$$

with $T=-\tfrac12\nabla^2$, $V^0_{\rm NL}=\sum D^{0,I}_{nm}|\beta^I_n\rangle\langle\beta^I_m|$, and $E_{\rm ion}$ the interaction between ions. Put $V_{\rm eff}=V_{\rm ion}+\delta E_{\rm Hxc}/\delta n$. A change of the orbitals alters $E$ by

$$\delta E=f\sum_i\langle\delta\psi_i|H|\psi_i\rangle+\text{c.c.},\qquad H=T+V^0_{\rm NL}+\int V_{\rm eff}(\mathbf r)K(\mathbf r)\,d\mathbf r, \tag{1}$$

because $\delta n=f\sum_i\langle\delta\psi_i|K|\psi_i\rangle+\text{c.c.}$ Carrying out the integral gives

$$H=T+V_{\rm eff}+\sum_{Inm}D^I_{nm}|\beta^I_n\rangle\langle\beta^I_m|,\qquad D^I_{nm}=D^{0,I}_{nm}+\int V_{\rm eff}Q^I_{nm}\,d\mathbf r .$$

Minimizing $E$ under the orthonormality condition yields

$$H\psi_i=\varepsilon_iS\psi_i,\qquad \langle\psi_i|S|\psi_j\rangle=\delta_{ij}. \tag{2}$$

## First-order equations

Let the atomic positions depend on a parameter $\lambda$, and let a superscript $(1)$ denote $d/d\lambda$ at $\lambda=0$. Differentiating both parts of (2) gives the generalized Sternheimer equation and the constraint:

$$(H-\varepsilon_iS)\psi^{(1)}_i=-(H^{(1)}-\varepsilon_iS^{(1)}-\varepsilon^{(1)}_iS)\psi_i, \tag{3}$$

$$\langle\psi^{(1)}_i|S|\psi_j\rangle+\langle\psi_i|S|\psi^{(1)}_j\rangle+\langle\psi_i|S^{(1)}|\psi_j\rangle=0. \tag{4}$$

Here $H^{(1)}$ is the full self-consistent derivative. It contains the change of $V_{\rm eff}$ caused by $n^{(1)}$, which itself depends on the $\psi^{(1)}_i$. A proposed solution must therefore reproduce the $H^{(1)}$ that it was inserted with.

## Translation as an operator

Now let all atoms move by $\lambda$ along the Cartesian direction $a$, with unit vector $\mathbf e_a$, and write $\partial$ for $\partial/\partial r_a$. Define $(U\phi)(\mathbf r)=\phi(\mathbf r-\lambda\mathbf e_a)$. At $\lambda=0$ its derivative is $-\partial$.

The functions either decay at infinity or are periodic over a large volume containing many cells. Then the integral of a total derivative vanishes:

$$\int\partial(\phi^*\chi)\,d\mathbf r=\langle\partial\phi|\chi\rangle+\langle\phi|\partial\chi\rangle=0. \tag{5}$$

Thus $\partial^\dagger=-\partial$, and $U$ is unitary. A Bloch function stays a Bloch function of the same wave vector under $\partial$, so crystals need no separate treatment.

A moved projector is $U\beta^I_n$, hence $|\beta^I_n\rangle\langle\beta^I_m|$ becomes $U|\beta^I_n\rangle\langle\beta^I_m|U^\dagger$. The numbers $q^I_{nm}$ do not change, and $U1U^\dagger=1$. So $S$ becomes $USU^\dagger$, and since $dU^\dagger/d\lambda=-\partial^\dagger=\partial$,

$$S^{(1)}=-\partial S+S\partial=[S,\partial]. \tag{6}$$

## The guess is self-consistent

Insert $\psi^{(1)}_i=-\partial\psi_i$ into the density. The smooth part changes by $-\partial|\psi_i|^2$. The projections do not change, by (5):

$$\langle\beta^I_m|\psi_i\rangle^{(1)}=-\langle\partial\beta^I_m|\psi_i\rangle-\langle\beta^I_m|\partial\psi_i\rangle=0 .$$

The augmentation functions change by $-\partial Q^I_{nm}$. Together these give $n^{(1)}=-\partial n$.

The Hartree and exchange-correlation energy has no preferred origin, so a shifted density produces a shifted potential. To first order, $V^{(1)}_{\rm Hxc}=-\partial V_{\rm Hxc}$. The ionic potential moves with the atoms, so $V^{(1)}_{\rm eff}=-\partial V_{\rm eff}$. The coefficients then stay fixed:

$$D^{I(1)}_{nm}=-\int\left[(\partial V_{\rm eff})Q^I_{nm}+V_{\rm eff}\,\partial Q^I_{nm}\right]d\mathbf r=-\int\partial(V_{\rm eff}Q^I_{nm})\,d\mathbf r=0 .$$

An atom that travels with its surroundings sees the same potential. If it moves alone, $D$ does change in general.

Now collect $H^{(1)}$. The kinetic energy commutes with $\partial$. For the local potential, $[V_{\rm eff},\partial]\phi=V_{\rm eff}\partial\phi-\partial(V_{\rm eff}\phi)=-(\partial V_{\rm eff})\phi$, which is $V^{(1)}_{\rm eff}\phi$. The nonlocal part has constant coefficients and moving projectors, as in (6). Therefore

$$H^{(1)}=[H,\partial]. \tag{7}$$

## Proof of the two equations

For any function, $(H-\varepsilon_iS)\partial=[H-\varepsilon_iS,\partial]+\partial(H-\varepsilon_iS)$. Apply this to $\psi_i$ with a minus sign:

$$(H-\varepsilon_iS)(-\partial\psi_i)=-[H-\varepsilon_iS,\partial]\psi_i-\partial\big[(H-\varepsilon_iS)\psi_i\big].$$

The last bracket is zero by (2). By (6) and (7) the commutator is $H^{(1)}-\varepsilon_iS^{(1)}$. This is (3) with $\varepsilon^{(1)}_i=0$: the eigenvalues do not notice where the crystal is.

For the constraint, the left side of (4) becomes

$$-\langle\partial\psi_i|S\psi_j\rangle-\langle\psi_i|S\partial\psi_j\rangle+\langle\psi_i|S\partial\psi_j\rangle-\langle\psi_i|\partial S\psi_j\rangle .$$

The two middle terms cancel. The outer two are $-\int\partial(\psi_i^*S\psi_j)\,d\mathbf r$, which is zero by (5). Without the term in $S^{(1)}$ the middle cancellation would be lost.

If the self-consistent linear response is nonsingular, meaning that no density change sustains itself without a perturbation, then $n^{(1)}=-\partial n$ is the only density response. The orbitals keep a freedom, treated next.

## Relation to the parallel gauge

Take the product of (3) with an empty state $\psi_c$. Since $\langle\psi_c|H=\varepsilon_c\langle\psi_c|S$ and $\langle\psi_c|S|\psi_i\rangle=0$,

$$(\varepsilon_c-\varepsilon_i)\langle\psi_c|S|\psi^{(1)}_i\rangle=-\langle\psi_c|H^{(1)}-\varepsilon_iS^{(1)}|\psi_i\rangle .$$

The empty components are thus fixed. For the occupied ones set $b_{ji}=\langle\psi_j|S|\psi^{(1)}_i\rangle$ and $s_{ji}=\langle\psi_j|S^{(1)}|\psi_i\rangle$. The constraint reads $b+b^\dagger+s=0$, with the general solution

$$b=-\tfrac12s+a,\qquad a^\dagger=-a .$$

The choice $a=0$ is called the parallel gauge. For the translation, $b_{ji}=-\langle\psi_j|S\partial|\psi_i\rangle$ and $s_{ji}=\langle\psi_j|S\partial-\partial S|\psi_i\rangle$, so

$$a_{ji}=b_{ji}+\tfrac12s_{ji}=-\tfrac12\langle\psi_j|S\partial+\partial S|\psi_i\rangle . \tag{8}$$

This is in general not zero. Hence $-\partial\psi_i$ is usually not the parallel-gauge function; it differs from it by $\sum_j\psi_ja_{ji}$, a rotation among occupied states.

Rotated orbitals obey the matrix form $H\psi_i=\sum_jS\psi_j\Lambda_{ji}$ with $\Lambda_{ji}=\langle\psi_j|H|\psi_i\rangle$. The translated orbitals keep $\Lambda=\mathrm{diag}(\varepsilon)$. To first order, the parallel-gauge orbitals arise from them by the unitary matrix $W=1-\lambda a$, so $\Lambda$ becomes $W^\dagger\Lambda W$ with $W^\dagger=1+\lambda a$, and

$$\Lambda^{(1)}_{ji}=(a\Lambda-\Lambda a)_{ji}=a_{ji}(\varepsilon_i-\varepsilon_j). \tag{9}$$

The diagonal vanishes, but the other elements need not. In the parallel gauge, (3) therefore acquires the term $\sum_jS\psi_j\Lambda^{(1)}_{ji}$ on the right in place of $\varepsilon^{(1)}_iS\psi_i$.

Observables do not depend on this choice. The density needs $\gamma=f\sum_i|\psi_i\rangle\langle\psi_i|$, and the forces need in addition $\omega=f\sum_{ji}|\psi_j\rangle\Lambda_{ji}\langle\psi_i|$. Under $W$ the first acquires $WW^\dagger=1$, and the second $W(W^\dagger\Lambda W)W^\dagger=\Lambda$. Both stay the same, provided $\Lambda$ is rotated along with the orbitals.

## The force on one atom

Let $\partial_I$ denote the derivative with respect to one Cartesian component $b$ of $\mathbf R_I$. By (1) and (2), the changing orbitals contribute to $\partial_IE$ the amount

$$f\sum_i\varepsilon_i\big(\langle\partial_I\psi_i|S|\psi_i\rangle+\text{c.c.}\big)=-f\sum_i\varepsilon_i\langle\psi_i|s_I|\psi_i\rangle,\qquad s_I=\partial_IS,$$

where the equality is the constraint (4) with $i=j$. The explicit dependence of $E$ on $\mathbf R_I$ sits in $V^0_{\rm NL}$, in $V_{\rm ion}$, in $K$ and in $E_{\rm ion}$. The change of $K$ alters the density at fixed orbitals, which costs $V_{\rm eff}$ per unit of density. Hence

$$F_I=-f\sum_i\langle\psi_i|h_I-\varepsilon_is_I|\psi_i\rangle-\partial_IE_{\rm ion}, \tag{10}$$

$$h_I=\partial_IV^0_{\rm NL}+\int\left[(\partial_IV_{\rm ion})K+V_{\rm eff}\,\partial_IK\right]d\mathbf r .$$

## The acoustic sum rule

The force constants are $C_{Ib,Ja}=\partial^2E/\partial R_{Ib}\,\partial R_{Ja}=-\partial F_{Ib}/\partial R_{Ja}$. Moving all atoms together is the sum of moving each one, so

$$\sum_JC_{Ib,Ja}=-\frac{dF_{Ib}}{d\lambda}.$$

Put $X_i=h_I-\varepsilon_is_I$. It is built from functions that all shift rigidly, namely the projectors, the augmentation functions $Q^I_{nm}$, their derivatives, $\partial_IV_{\rm ion}$ and $V_{\rm eff}$. Its coefficients are integrals of products of such functions, which do not change. With $\varepsilon_i^{(1)}=0$ this gives $X^{(1)}_i=[X_i,\partial]$, and

$$\frac{d}{d\lambda}\langle\psi_i|X_i|\psi_i\rangle=\underbrace{-\langle\partial\psi_i|X_i\psi_i\rangle-\langle\psi_i|X_i\partial\psi_i\rangle}_{\text{orbital}}+\underbrace{\langle\psi_i|X_i\partial\psi_i\rangle-\langle\psi_i|\partial X_i\psi_i\rangle}_{\text{explicit}} .$$

The sum is $-\int\partial(\psi_i^*X_i\psi_i)\,d\mathbf r=0$. The ionic energy depends on position differences, so its part of the force does not change either. Therefore

$$\sum_JC_{Ib,Ja}=0\quad\text{for every }I,\,b,\,a. \tag{11}$$

Because $C$ is symmetric, the sum over $I$ vanishes too.

For atomic masses $M_I$, with $I$ and $J$ running over the atoms of the periodic volume and each atom moved together with its periodic images, the zone-centre dynamical matrix of that volume is $C_{Ib,Ja}/\sqrt{M_IM_J}$. Acting on the vector with entries $\sqrt{M_J}$ along $a$, it gives $M_I^{-1/2}\sum_JC_{Ib,Ja}=0$. The three rigid translations thus have zero frequency. Equilibrium was not used: (11) holds at any geometry where the gap and the nonsingular response assumed above persist, including one with forces on the atoms.

## A worked example

A one-dimensional periodic cell of 8 bohr contains two unlike model atoms at 1.0 and 3.9 bohr, with ionic charges 4 and 2, and six electrons in three doubly occupied states. Charges interact through a screened potential, and exchange-correlation is a local model function. Each atom has an even and an odd projector. Orbitals are expanded in 33 plane waves and taken periodic over this one cell, so only the wave vector $k=0$ is sampled. The occupied eigenvalues are $-0.3832$, $0.1445$ and $0.3458$ hartree, with a gap of 0.6975 hartree above them at $k=0$. All numbers below refer to this sampling, not to the infinite chain. With eight wave vectors the smallest gap lies at the zone boundary and is about 0.14 hartree, the force on atom 1 moves from $-0.1803$ to $-0.1785$ hartree/bohr, and $C_{11}$ from 0.2984 to 0.2968 hartree/bohr$^2$.

The forces are $-0.1803$ and $+0.1803$ hartree/bohr. They sum to zero, but the atoms are not at equilibrium.

To obtain $H^{(1)}$ and $S^{(1)}$ without assuming (6) and (7), each atom was displaced separately, the cell was solved again each time, and the derivatives were added. With $-\partial\psi_i$ inserted, the largest plane-wave coefficient of the left side of (3) is 0.28 in atomic units, and the two sides differ by less than $8\times10^{-9}$. In (4), the elements of $S^{(1)}$ reach 0.083 bohr$^{-1}$, and the sum of the three terms stays below $10^{-9}$ bohr$^{-1}$. The coefficients $D$ change by up to 0.046 hartree/bohr when atom 1 moves alone (this largest change is on atom 2, which stays in place; those of atom 1 change by up to 0.025), and by about $10^{-13}$ when both derivatives are added.

The gauge rotation is not small: the largest $|a_{ji}|$ is 0.635 bohr$^{-1}$. The orbitals here can be chosen real, so the anti-Hermitian $a$ has no diagonal. The eigenvalue differences are 0.528, 0.729 and 0.201 hartree for the pairs (1,2), (1,3) and (2,3). The largest $|\Lambda^{(1)}_{ji}|$ is 0.290 hartree/bohr. If the largest $a$ belonged to a pair with state 1, (9) would give at least $0.635\times0.528=0.335$, which is too much. It therefore belongs to the pair (2,3), where (9) gives $0.635\times0.201=0.128$, and the value 0.290 comes from another pair.

The force constants follow from the parallel-gauge solution of the Sternheimer equation for each atom, with $H^{(1)}$ and $S^{(1)}$ taken from the displaced cells as above, and likewise the derivatives of $h_I$, $s_I$ and the ionic force. In hartree/bohr$^2$ they are

$$C=\begin{pmatrix}0.29837&-0.29837\\-0.29837&0.29837\end{pmatrix}.$$

Second differences of the total energy give the same diagonal. The row sums are at most $3\times10^{-9}$ in magnitude. This zero is a cancellation of larger numbers. For atom 1, the orbital and explicit contributions to the row sum are $-1.1631$ and $+1.1631$; for atom 2 they are $-0.1404$ and $+0.1404$. An error in either part goes straight into the sum rule.

## Where the sum rule is lost

**Omitting the occupied part.** Suppose the component $-\tfrac12\sum_j\psi_js_{ji}$ is left out when $C$ is evaluated, with everything else kept. The row sums become $-0.278$ and $+0.018$ hartree/bohr$^2$. The first is 93% of $C_{11}$ in magnitude. For a norm-conserving potential $S=1$, so $s=0$ and this component does not exist.

**Basis and grid.** A finite set of plane waves does no harm. A shift multiplies the coefficient of each wave by a phase, so $\partial$ maps the set into itself and every step above survives the truncation. A fixed real-space grid is different. When the atoms move relative to its points, the sampled energy changes, because the sampled $V_{\rm Hxc}$ no longer shifts rigidly and a grid sum of a total derivative such as $\partial(V_{\rm eff}Q^I_{nm})$ need not vanish. With 96 points the effect is invisible here. With 10 points, fewer than the 33 plane waves of the orbitals and so a deliberately crude sampling of the density and of all potentials, the row sums are 0.017 and 0.079 hartree/bohr$^2$, or 6% and 27% of the fine-grid $C_{11}$.

**A potential fixed in space.** If an external potential does not move with the atoms, then $V^{(1)}_{\rm eff}=-\partial V_{\rm eff}$ fails, and (7) with it. The crystal can then tell where it is, and (11) need not hold.

## Computed values

```
Cell length: 8.0 bohr; atoms at 1.0, 3.9 bohr
Ionic charges: 4, 2 e; electrons: 6
Plane waves: 33; fine grid: 96 points; step: 0.01 bohr
Occupied eigenvalues (hartree): -0.383243 0.144530 0.345769
Gap to first empty state: 0.697476 hartree
Total energy: -3.705814 hartree
Forces on atoms 1, 2 (hartree/bohr): -0.180327 0.180327
Largest element, Sternheimer left side: 0.2779 a.u.
Largest Sternheimer residual: 7.3e-09 a.u.
Largest |<psi_i|S1|psi_j>|: 0.082684 1/bohr
Largest constraint residual: 4.1e-10 1/bohr
Largest |dn/dx|: 0.653641 1/bohr^2
Largest |n1 + dn/dx|: 1.2e-08 1/bohr^2
Largest |D1|, atom 1 moved alone: 0.045909 a.u.
Largest |D1|, both atoms moved: 1.1e-13 a.u.
Largest gauge rotation element: 0.635385 1/bohr
Largest eigenvalue shift, both moved: 6.6e-11 hartree/bohr
Largest parallel-gauge multiplier, both moved: 0.290265 hartree/bohr
Largest deviation from its rotation formula: 1.9e-10 hartree/bohr
C[1,1], C[1,2] from response (hartree/bohr^2): 0.298371 -0.298371
C[2,1], C[2,2] from response (hartree/bohr^2): -0.298371 0.298371
C[1,1], C[2,2] from energies (hartree/bohr^2): 0.298371 0.298371
Largest difference, response vs forces: 2.4e-09 hartree/bohr^2
Row sums of C (hartree/bohr^2): 2.5e-09 -1.7e-10
Rigid shift, orbital terms (hartree/bohr^2): -1.163069 -0.140369
Rigid shift, explicit terms (hartree/bohr^2): 1.163069 0.140369
Row sums without occupied part of psi1 (hartree/bohr^2): -0.278076 0.017650
Row sums on a 10-point grid (hartree/bohr^2): 0.017040 0.079469
```
